**Stationary-phase decay of interlayer exchange coupling**

The program tests that the envelope of the zero-temperature coupling $J$ through a metal spacer of thickness $D$ falls as $D^{-2}$ for isolated stationary spanning vectors, $D^{-3/2}$ for line nesting and $D^{-1}$ for planar nesting. Here $J$ is the antiparallel minus the parallel energy per area, $q$ is the spanning vector, `hv` is $\hbar$ times the normal velocity, $R$ is the product of the spin differences of the reflection amplitudes, and $h$ is a curvature of $q$. It asserts that the interference energy agrees with direct diagonalization of finite chains to within $10^{-6}$ eV, and that the quadratures have converged. It then compares the complete integral with the stationary-phase formulas in two thickness windows and asserts the exponents, the size of the error and its fall with thickness. The measured exponents are −1.998, −1.501 and −1.000. Further assertions cover the second harmonic, temperature, uniform damping, one-plane thickness steps and weak residual dispersion. For the planar case, one-plane steps reduce the amplitude to 0.0555 of its value at 5 nm, the largest of the reductions computed.

## Check in Python

```python
"""Interlayer exchange coupling through a metal spacer at zero temperature.

Result under test: the envelope of J(D) falls as D^-2 for isolated stationary
spanning vectors, D^-3/2 for line nesting and D^-1 for planar nesting.
J = (E_antiparallel - E_parallel)/area; J > 0 favours parallel moments.
Model: simple cubic lattice, E = -2 t cos(kz a) + w(kx, ky), with
w = -2 tx cos(kx a) - 2 ty cos(ky a). The spacer has N planes, D = N a.
Semi-infinite ferromagnets have the same hopping and a spin-dependent shift.
q = 2 kz: spanning vector; hv = hbar * normal velocity; R: product of the
spin differences of the two reflection amplitudes; h: curvature of q(kx, ky).
Energies are in eV, lengths in nm, couplings in mJ/m^2.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eigvalsh_tridiagonal
from scipy.special import j0

a = 0.2
t = 2.5
fermi = 1.25
shifts = (0.0, 2.0)          # majority, minority band shift
hop = 0.5                    # in-plane hopping where present
to_mj = const.e / 1e-18 * 1e3   # eV/nm^2 -> mJ/m^2
cases = {"isolated": (hop, hop), "line": (hop, 0.0), "plane": (0.0, 0.0)}
power = {"isolated": -2.0, "line": -1.5, "plane": -1.0}


def bloch_factor(energy):
    """exp(i k a) of the outgoing or decaying wave, for Im(energy) > 0."""
    e = energy / t
    return 0.5 * (-e + 1j * np.sqrt(4 - e * e))


def spin_combination(planes, energy, pair):
    """Antiparallel minus parallel sum of ln(1 - round trip)."""
    lam = bloch_factor(energy)
    refl = []
    for shift in pair:
        mu = bloch_factor(energy - shift)
        refl.append((mu - lam) / (1 - lam * mu))
    up, down = refl
    x = np.exp(2 * planes * np.log(lam))
    return (2 * np.log(1 - up * down * x) - np.log(1 - up**2 * x)
            - np.log(1 - down**2 * x))


def zero_temperature_nodes(planes, count=32):
    """Quadrature on the half line of imaginary energy."""
    u, weight = np.polynomial.legendre.leggauss(count)
    u, weight = (u + 1) / 2, weight / 2
    return t / planes * u / (1 - u), t / planes * weight / (1 - u)**2


def thermal_nodes(kT, count=400):
    """Poles of the Fermi function in the upper half plane."""
    return (2 * np.arange(count) + 1) * np.pi * kT, np.full(count, 2 * np.pi * kT)


def zone_line(hopping, planes, refine=1):
    """Periodic trapezoid rule, fine enough for three harmonics of the phase."""
    if hopping == 0:
        return np.zeros(1), np.ones(1)
    half = refine * (24 + int(np.ceil(0.8 * planes)))
    k = np.linspace(0, np.pi, half + 1)
    weight = np.full(half + 1, 1 / half)
    weight[[0, -1]] /= 2
    return -2 * hopping * np.cos(k), weight


def full_z(planes, tx, ty, nodes=None, pair=shifts, damping=0.0, refine=1):
    """Complete complex integral Z in mJ/m^2; the coupling is J = -Re Z."""
    y, wy = zero_temperature_nodes(planes) if nodes is None else nodes

    def energy_integral(w):
        energy = fermi - w[:, None] + 1j * (y + damping)
        return spin_combination(planes, energy, pair) @ wy

    ex, wx = zone_line(tx, planes, refine)
    ey, wyy = zone_line(ty, planes, refine)
    if tx and ty:
        # the energy integral depends on kx and ky only through w
        edge = 2 * (tx + ty)
        w = np.linspace(-edge, edge, refine * (200 + 16 * planes))
        table = CubicSpline(w, energy_integral(w))
        average = wx @ table(ex[:, None] + ey[None, :]) @ wyy
    else:
        w = (ex[:, None] + ey[None, :]).ravel()
        average = np.outer(wx, wyy).ravel() @ energy_integral(w)
    return average / np.pi / a**2 * to_mj


def stationary_points(tx, ty):
    """Fermi-surface data at every stationary point, line or plane."""
    found = []
    for sx in ((1, -1) if tx else (1,)):
        for sy in ((1, -1) if ty else (1,)):
            w = -2 * tx * sx - 2 * ty * sy
            k = np.arccos((w - fermi) / (2 * t))
            hv = 2 * t * a * np.sin(k)
            refl = []
            for shift in shifts:
                kf = np.arccos((w + shift - fermi) / (2 * t))
                refl.append(np.sin((k - kf) / 2) / np.sin((k + kf) / 2))
            curv = [-4 * h * s * a**2 / hv for h, s in ((tx, sx), (ty, sy)) if h]
            found.append(dict(sx=sx, sy=sy, q=2 * k / a, hv=hv,
                              refl=refl, curv=curv))
    return found


def point_z(p, D, n=1):
    """Stationary-phase contribution of harmonic n, in mJ/m^2."""
    R = (p["refl"][0]**n - p["refl"][1]**n)**2
    z = p["hv"] * R / (8 * np.pi**3 * n**2 * D) * np.exp(1j * n * p["q"] * D)
    for h in p["curv"]:
        z *= np.sqrt(2 * np.pi / (n * D * abs(h))) * np.exp(1j * np.pi / 4 * np.sign(h))
    return z * (2 * np.pi / a)**(2 - len(p["curv"])) * to_mj


def asymptotic_z(planes, tx, ty):
    return sum(point_z(p, planes * a, n)
               for p in stationary_points(tx, ty) for n in (1, 2, 3))


# Interference energy against direct diagonalization of finite chains.
def chain_potential(planes, left, right, kT, lead=1000):
    diagonal = np.concatenate([np.full(lead, left), np.zeros(planes),
                               np.full(lead, right)])
    levels = eigvalsh_tridiagonal(diagonal, np.full(len(diagonal) - 1, -t),
                                  lapack_driver="sterf")
    return -kT * np.sum(np.logaddexp(0, -(levels - fermi) / kT))


chain_kT = 0.0125
chain_pair = (-1.0, 2.0)
chain_results = []
for planes in (5, 8):
    m, s = chain_pair
    direct = (2 * chain_potential(planes, m, s, chain_kT)
              - chain_potential(planes, m, m, chain_kT)
              - chain_potential(planes, s, s, chain_kT))
    formula = -full_z(planes, 0, 0, thermal_nodes(chain_kT), chain_pair).real
    formula *= a**2 / to_mj
    assert abs(direct - formula) < 1e-6, (direct, formula)
    chain_results.append((planes, direct, formula))

low_window = np.arange(50, 80)
high_window = np.arange(200, 320, 2)

# Convergence of the energy and zone quadratures, up to the largest thickness.
for planes in (40, int(high_window[-1])):
    coarse = full_z(planes, hop, hop)
    fine = full_z(planes, hop, hop, zero_temperature_nodes(planes, 48), refine=2)
    assert abs(coarse - fine) < 1e-4 * abs(fine), (planes, coarse, fine)


# Exponents and amplitudes, measured with smooth windows in thickness.
def window_data(thicknesses, tx, ty):
    count = len(thicknesses)
    weight = np.sin(np.pi * (np.arange(count) + 0.5) / count)**2
    weight /= weight.sum()
    exact = np.array([full_z(int(n), tx, ty) for n in thicknesses])
    approx = np.array([asymptotic_z(int(n), tx, ty) for n in thicknesses])
    size = np.sqrt(weight @ abs(exact)**2)
    error = np.sqrt(weight @ abs(exact - approx)**2) / size
    return size, error, weight @ np.log(thicknesses)


measured = {}
for name, (tx, ty) in cases.items():
    size1, err1, log1 = window_data(low_window, tx, ty)
    size2, err2, log2 = window_data(high_window, tx, ty)
    slope = np.log(size2 / size1) / (log2 - log1)
    assert abs(slope - power[name]) < 0.05, (name, slope)
    assert err2 < 0.03, (name, err2)
    # a relative correction of order 1/D or smaller drops about fourfold or more
    assert err1 / err2 > 2.8, (name, err1, err2)
    measured[name] = (slope, err1, err2)

# Second harmonic of the planar case, isolated by its own phase.
plane = stationary_points(0, 0)[0]
hv, q = plane["hv"], plane["q"]
ns = np.arange(200, 320)
hann = np.sin(np.pi * (np.arange(len(ns)) + 0.5) / len(ns))**2
signal = np.array([n * full_z(int(n), 0, 0) for n in ns]) * hann
first, second = [abs(np.sum(signal * np.exp(-1j * m * q * a * ns))) for m in (1, 2)]
harmonic = second / first
harmonic_formula = abs(point_z(plane, 1.0, 2) / point_z(plane, 1.0, 1))
assert abs(harmonic / harmonic_formula - 1) < 0.05

# Effects left out of the ideal law, sized on the planar case.
N5 = 25
D5 = N5 * a
base = full_z(N5, 0, 0)
kT = const.k * 300 / const.e
x = 2 * np.pi * kT * D5 / hv
thermal = abs(full_z(N5, 0, 0, thermal_nodes(kT)) / base)
assert abs(thermal - x / np.sinh(x)) < 0.02

path = 20.0
scatter = abs(full_z(N5, 0, 0, damping=hv / (2 * path)) / base)
assert abs(scatter - np.exp(-D5 / path)) < 0.02

steps = abs((full_z(N5 - 1, 0, 0) + 2 * base + full_z(N5 + 1, 0, 0)) / (4 * base))
steps_formula = np.cos(q * a / 2)**2
# the second harmonic survives the average and can change it by about 0.01
assert abs(steps - steps_formula) < 0.015

residual = 0.02
N10 = 50
D10 = N10 * a
imperfect = abs(full_z(N10, residual, 0) / full_z(N10, 0, 0))
imperfect_formula = abs(j0(4 * residual * D10 / hv))
assert abs(imperfect - imperfect_formula) < 0.02

print(f"plane spacing a = {a} nm; normal hopping t = {t} eV")
print(f"Fermi energy = {fermi} eV; in-plane hopping = {hop} eV")
print(f"band shifts: majority {shifts[0]} eV, minority {shifts[1]} eV")
print(f"normal velocity, planar case = {hv * 1e-9 * const.e / const.hbar:.3e} m/s")
print(f"chain test: kT = {chain_kT} eV, shifts {chain_pair} eV")
for planes, direct, formula in chain_results:
    print(f" N={planes}: diagonalized {direct:.7f} eV, formula {formula:.7f} eV")
print("stationary sets (sx, sy = cos kx a, cos ky a; flat = any k)")
for name, (tx, ty) in cases.items():
    for p in stationary_points(tx, ty):
        label = f"{p['sx']:+d}" if tx else "flat"
        label += f",{p['sy']:+d}" if ty else ",flat"
        folded = abs((p["q"] * a + np.pi) % (2 * np.pi) - np.pi) / a
        R = (p["refl"][0] - p["refl"][1])**2
        curv = ", ".join(f"{h:+.4f}" for h in p["curv"])
        curv = f"h = {curv} nm" if curv else "no curvature"
        print(f"{name} ({label}): q = {p['q']:.3f} /nm, period = {2 * np.pi / folded:.3f} nm")
        print(f"  hv = {p['hv']:.4f} eV nm, R = {R:.4f}, {curv}")
        print(f"  amplitude at {D5:.0f} nm = {abs(point_z(p, D5)):.4f} mJ/m^2")
print("coupling J in mJ/m^2: complete integral | stationary phase")
for name, (tx, ty) in cases.items():
    for planes in (10, 20, 40):
        exact, approx = -full_z(planes, tx, ty).real, -asymptotic_z(planes, tx, ty).real
        print(f" {name}, D = {planes * a:.0f} nm: {exact:.4f} | {approx:.4f}")
ranges = [f"{w[0] * a:.1f} to {w[-1] * a:.1f} nm" for w in (low_window, high_window)]
print(f"thickness windows: {ranges[0]}, then {ranges[1]}")
for name, (slope, err1, err2) in measured.items():
    print(f" {name}: exponent {slope:.4f}; error {100 * err1:.3f} %, then {100 * err2:.3f} %")
print("planar case, factors on the amplitude: computed | formula")
print(f" second/first harmonic: {harmonic:.5f} | {harmonic_formula:.5f}")
print(f" 300 K, {D5:.0f} nm: {thermal:.4f} | {x / np.sinh(x):.4f}")
print(f" uniform damping, decay length {path:.0f} nm, {D5:.0f} nm: {scatter:.4f} | {np.exp(-D5 / path):.4f}")
print(f" one-plane steps, {D5:.0f} nm: {steps:.4f} | {steps_formula:.4f}")
print(f" residual hopping {residual} eV, {D10:.0f} nm: {imperfect:.4f} | {imperfect_formula:.4f}")
print(f" thickness scale of the gradual departure from planar nesting = {hv / (4 * residual):.1f} nm")
print("checks complete")
```

Printed output:

```
plane spacing a = 0.2 nm; normal hopping t = 2.5 eV
Fermi energy = 1.25 eV; in-plane hopping = 0.5 eV
band shifts: majority 0.0 eV, minority 2.0 eV
normal velocity, planar case = 1.471e+06 m/s
chain test: kT = 0.0125 eV, shifts (-1.0, 2.0) eV
 N=5: diagonalized -0.0124016 eV, formula -0.0124016 eV
 N=8: diagonalized 0.0056270 eV, formula 0.0056269 eV
stationary sets (sx, sy = cos kx a, cos ky a; flat = any k)
isolated (+1,+1): q = 22.784 /nm, period = 0.728 nm
  hv = 0.7599 eV nm, R = 0.0646, h = -0.1053, -0.1053 nm
  amplitude at 5 nm = 0.0757 mJ/m^2
isolated (+1,-1): q = 18.235 /nm, period = 0.477 nm
  hv = 0.9682 eV nm, R = 0.0402, h = -0.0826, +0.0826 nm
  amplitude at 5 nm = 0.0765 mJ/m^2
isolated (-1,+1): q = 18.235 /nm, period = 0.477 nm
  hv = 0.9682 eV nm, R = 0.0402, h = +0.0826, -0.0826 nm
  amplitude at 5 nm = 0.0765 mJ/m^2
isolated (-1,-1): q = 14.202 /nm, period = 0.442 nm
  hv = 0.9887 eV nm, R = 0.0527, h = +0.0809, +0.0809 nm
  amplitude at 5 nm = 0.1044 mJ/m^2
line (+1,flat): q = 20.376 /nm, period = 0.569 nm
  hv = 0.8930 eV nm, R = 0.0458, h = -0.0896 nm
  amplitude at 5 nm = 0.6215 mJ/m^2
line (-1,flat): q = 16.208 /nm, period = 0.413 nm
  hv = 0.9987 eV nm, R = 0.0419, h = +0.0801 nm
  amplitude at 5 nm = 0.6734 mJ/m^2
plane (flat,flat): q = 18.235 /nm, period = 0.477 nm
  hv = 0.9682 eV nm, R = 0.0402, no curvature
  amplitude at 5 nm = 4.9638 mJ/m^2
coupling J in mJ/m^2: complete integral | stationary phase
 isolated, D = 2 nm: -0.7918 | -0.8731
 isolated, D = 4 nm: 0.2251 | 0.2312
 isolated, D = 8 nm: 0.0057 | 0.0069
 line, D = 2 nm: 2.0678 | 2.1504
 line, D = 4 nm: 0.3776 | 0.3837
 line, D = 8 nm: -0.1485 | -0.1504
 plane, D = 2 nm: -3.9973 | -4.0539
 plane, D = 4 nm: 4.7988 | 4.8018
 plane, D = 8 nm: -0.6073 | -0.6055
thickness windows: 10.0 to 15.8 nm, then 40.0 to 63.6 nm
 isolated: exponent -1.9977; error 0.747 %, then 0.183 %
 line: exponent -1.5012; error 0.256 %, then 0.063 %
 plane: exponent -0.9999; error 0.048 %, then 0.011 %
planar case, factors on the amplitude: computed | formula
 second/first harmonic: 0.01005 | 0.01005
 300 K, 5 nm: 0.8939 | 0.8917
 uniform damping, decay length 20 nm, 5 nm: 0.7802 | 0.7788
 one-plane steps, 5 nm: 0.0555 | 0.0625
 residual hopping 0.02 eV, 10 nm: 0.8322 | 0.8365
 thickness scale of the gradual departure from planar nesting = 12.1 nm
checks complete
```
